# How Trapped Charge Relieves the Interlayer Field of a Ferroelectric Transistor

**Q.** My ferroelectric transistors wear out at the thin oxide under the ferroelectric. I am told that the polarization forces a huge field through it. Polarization divided by oxide permittivity gives tens of MV/cm, yet the devices survive many cycles. What is the field really?

**A.** That quotient is the field needed to hold the film fully polarized with no trapped charge and little field in the film itself. Starting from an erased film, the demand will turn out to be about twice as large. Whether the gate voltage can supply it is a separate question, so we need the whole stack.

Let the axis run from the gate to the silicon. The layers are a ferroelectric (thickness $t_F$, background permittivity $\epsilon_F$), an interlayer ($t_I$, $\epsilon_I$) and p-type silicon. Fields and polarization $P$ are positive toward the silicon. Gauss's law at the ferroelectric/interlayer boundary, with trapped charge $\sigma$ per area there, reads

$$\epsilon_I E_I-(\epsilon_F E_F+P)=\sigma .$$

Take as reference an erased film, $P=-P_s$, whose bound charge is neutralised by trapped charge $\sigma=+P_s$. All fields then vanish, and I measure the gate voltage $V$ from this flat-band state. During a write, let $u=P+P_s$ be the switched polarization, from 0 to $2P_s$, and let $q$ be the electron charge, counted positive, that has come from the silicon and been trapped at the boundary. Then $\sigma=P_s-q$, and inserting $P=u-P_s$ gives

$$\epsilon_I E_I=\sigma+P+\epsilon_F E_F=u-q+\epsilon_F E_F. \tag{1}$$

Switching raises the interlayer field and injected electrons lower it.

**Q.** Put numbers on the case without injected charge.

**A.** I use rough typical values for a hafnium-zirconium-oxide film on SiO2 and silicon: $t_F=10$ nm, $t_I=1$ nm, relative permittivities 30 and 3.9, $P_s=20$ uC/cm2, and a coercive field of 1 MV/cm. Then $P_s/\epsilon_I=57.9$ MV/cm, which is your estimate. From the erased reference state the polarization changes by $2P_s$, so the demand is 115.8 MV/cm.

To switch 99% of the film, $E_F$ must reach 1.46 MV/cm in the grain model described below. With $q=0$, equation (1) then requires $E_I=125.9$ MV/cm. The two insulators would drop $12.6+1.5=14.1$ V, before anything is added for the silicon. A 4 V pulse cannot do this, so without injection the film stays mostly unswitched.

**Q.** Then what sets the field during a 4 V pulse?

**A.** The voltage sum. With $V_F=E_Ft_F$, $V_I=E_It_I$ and silicon band bending $\psi$,

$$V=V_F+V_I+\psi. \tag{2}$$

Define $C_F=\epsilon_F/t_F=2.656$ uF/cm2 and $C_I=\epsilon_I/t_I=3.453$ uF/cm2. Equation (1) becomes $C_IV_I=u-q+C_FV_F$. Replacing $V_F$ by $V-\psi-V_I$ and collecting the terms in $V_I$ gives

$$V_I=\frac{u-q+C_F(V-\psi)}{C_I+C_F}. \tag{3}$$

Consider first a pulse edge so fast that nothing has switched or been injected: $u=q=0$. With $\psi\approx1.2$ V, $V_I=2.656\times2.8/6.109\approx1.2$ V, so the field is about 12 MV/cm. The film then sees $4-1.2-1.2=1.6$ V, or 1.6 MV/cm, which is above its coercive field. Grains begin to switch, $u$ grows, $V_I$ rises and $V_F$ falls. Switching stalls when $E_F$ has dropped to the thresholds of the grains still waiting. For a slow edge the calculation gives $u=4.47$ uC/cm2, $E_F=0.793$ MV/cm and $E_I=19.03$ MV/cm.

So polarization does raise the laterally averaged interlayer field, but to 19 MV/cm instead of 116. The applied voltage limits this average; the field under a single switched grain can be much higher, as discussed near the end.

**Q.** You need a switching law and a silicon charge for that. What are they?

**A.** The film is a set of grains with square loops and different coercive fields, all feeling the same laterally averaged field $E_F$. That is justified if switched and unswitched regions alternate over distances well below the interlayer thickness, or if a conducting sheet at the boundary evens out the potential. Since the interlayer is only 1 nm thick, the first condition asks for regions no wider than about a unit cell, so for real grains without such a sheet it is an idealisation. Starting from the erased state with $E_F$ rising, every grain whose threshold has been passed is up:

$$u=2P_sF(E_F),\quad F(E)=\frac{L(E)-L(0)}{1-L(0)},\quad L(E)=\frac{1}{1+e^{-(E-E_c)/w}},$$

for $E\ge0$, with $E_c=1$ MV/cm and $w=0.1$ MV/cm. Subtracting $L(0)$ removes grains with negative thresholds. The law assumes that voltage and injected charge change slowly compared with grain switching, so that the weakest remaining grain goes first.

In the silicon, with potential $\phi$ measured from the bulk, Poisson's equation is $\epsilon_s\phi''=e(n+N_a-p)$. Multiplying by $\phi'$ makes the left side the derivative of $\epsilon_s\phi'^2/2$. Integrating from the bulk, where $\phi=\phi'=0$, to the surface gives

$$\frac{D^2}{2\epsilon_s}=e\int_0^{\psi}(n+N_a-p)\,d\phi,\qquad D=\epsilon_IE_I .$$

Let $v_t=kT/e$. The electrons are degenerate, so $n=N_c\mathcal F_{1/2}(\eta_0+\phi/v_t)$, where $\eta_0$ is the bulk Fermi level relative to the conduction band in units of $kT$. The holes follow $p=p_0e^{-\phi/v_t}$. Since $\mathcal F_{3/2}'=\mathcal F_{1/2}$ for normalised Fermi-Dirac integrals,

$$\frac{D^2}{2\epsilon_s}=kT\Big[N_c\big(\mathcal F_{3/2}(\eta_s)-\mathcal F_{3/2}(\eta_0)\big)+p_0(e^{-\psi/v_t}-1)+\frac{N_a\psi}{v_t}\Big],$$

with $\eta_s=\eta_0+\psi/v_t$. This fixes $\psi$ for each $D$. Differentiating the integral form gives the silicon capacitance $C_s=dD/d\psi=\epsilon_s e(n+N_a-p)/D$, taken at the surface.

**Q.** Now let electrons be trapped. By how much does each unit of charge relieve the oxide? I would guess $1/\epsilon_I$.

**A.** That guess holds $u$ and $E_F$ fixed in (1), but at fixed gate voltage both respond. Differentiate (1), using $dE_F=dV_F/t_F$:

$$C_I\,dV_I=C^*dV_F-dq,\qquad C^*=C_F+\frac{1}{t_F}\frac{du}{dE_F}.$$

At fixed $V$, (2) gives $dV_F=-dV_I-d\psi$. The silicon gives $d\psi=dD/C_s=(C_I/C_s)\,dV_I$. Hence $dV_F=-(1+C_I/C_s)\,dV_I$, and substitution yields

$$\frac{dE_I}{dq}=-\frac{1}{t_I\left[C_I+C^*(1+C_I/C_s)\right]}. \tag{4}$$

Because $dV_I/dq$ is negative, $dV_F/dq$ is positive. Trapping electrons raises the ferroelectric field, so the film stays on the rising branch assumed for $u$.

Two things chiefly weaken the relief; the finite $C_s$ adds a smaller reduction. Even with the polarization frozen and $C_s$ very large, the result is $1/[t_I(C_I+C_F)]$, smaller than $1/\epsilon_I$ by the factor $C_I/(C_I+C_F)=0.57$, because part of the trapped charge is imaged on the gate. If grains are still switching, $du/dE_F$ is large as well: the injected charge lets more grains switch, and their new bound charge cancels most of it.

**Q.** How large is that cancellation in your example?

**A.** Take $q=20$ uC/cm2, where $E_F=1.031$ MV/cm and $L\approx0.58$. The slope is $du/dE_F\approx2P_sL(1-L)/w=40\times0.244/0.1\approx98$ uC/cm2 per MV/cm. Across 10 nm, 1 MV/cm is 1 V, so this adds 98 uF/cm2 and $C^*\approx100$ uF/cm2. With $C_s=23.6$ uF/cm2 the bracket in (4) is $3.45+100\times1.146\approx118$ uF/cm2. One uC/cm2 then lowers $V_I$ by 8.5 mV, and since 1 V across 1 nm is 10 MV/cm, the relief is 0.0845 MV/cm.

Near saturation, at $E_F=1.834$ MV/cm, the switching term has shrunk to about 0.1 uF/cm2. With $C_s=20.8$ uF/cm2 the bracket is $3.45+2.75\times1.166\approx6.66$ uF/cm2, and the relief is 1.50 MV/cm per uC/cm2. That is 18 times larger, though still about half of the bare $1/\epsilon_I$, which is 2.90 in the same units.

The course of the pulse at 4 V is:

| $q$ (uC/cm2) | $u$ (uC/cm2) | $E_F$ (MV/cm) | $E_I$ (MV/cm) |
|---:|---:|---:|---:|
| 0 | 4.5 | 0.79 | 19.0 |
| 20 | 23.1 | 1.03 | 17.0 |
| 36 | 37.7 | 1.28 | 14.8 |
| 40 | 39.9 | 1.60 | 12.0 |
| 41.4 | 40.0 | 1.83 | 10.0 |

The first 36 uC/cm2 switch another 33 uC/cm2 of polarization and lower the field by 4.2 MV/cm. The last 5.4 uC/cm2 lower it by 4.8 MV/cm.

The row $q=20$ is also the case of no net trapped charge, $\sigma=0$. There $P=u-P_s$ is only about 3 uC/cm2: on this branch, 4 V without net trapping leaves the film barely polarized toward the silicon.

**Q.** So how much charge do I need for a field I am willing to tolerate?

**A.** Solve (1) for $q$ at a chosen field $E_a$:

$$q=u+C_FV_F-\epsilon_IE_a. \tag{5}$$

For $E_a=10$ MV/cm the interlayer drops 1.000 V and the silicon 1.166 V, which leaves $V_F=1.834$ V. Then

$$q=39.99+2.656\times1.834-3.45=41.41\ \text{uC/cm}^2,$$

or $2.58\times10^{14}$ electrons per cm2. This is 1.035 times $2P_s$. About 20 uC/cm2 neutralises the positive charge left by the erase. The other 21.4 remains as net negative charge facing $P=+20$ uC/cm2.

The value 10 MV/cm is my choice. The model does not say where trapping stops; that depends on pulse length, trap density and capture rate.

**Q.** Have you checked this other than by solving the same balance again?

**A.** Yes. Poisson's equation was solved on a grid through all the layers, with $u$ and $q$ from the balance inserted as charges. It gave 16.946 MV/cm at $q=20$ uC/cm2, against 16.95, and 10.000 MV/cm at the target. The switching law was compared with 800 separate grains, each free to switch back, under a slowly raised voltage and then a slowly raised $q$. None switched back, and $E_I$ differed from the smooth law by at most 0.074 MV/cm. The grain test shares the slow-drive assumption and the common averaged field, so it says nothing about fast pulses or local fields.

**Q.** If trapping protects the oxide, should I encourage it?

**A.** It trades one stress for another. The relieving electrons cross the interlayer. If each erase returns the same charge by the same route, $2q$ passes per cycle. In $10^5$ cycles that is

$$2\times41.41\times10^{-6}\times10^5=8.28\ \text{C/cm}^2 .$$

Field and transported charge can both damage an oxide. This calculation gives the two stresses but no damage law, so it predicts no lifetime.

There is also a cost to the memory. At threshold the silicon has fixed values $\psi_{th}$ and $D_{th}$. Equation (1) gives $V_F=[D_{th}-(u-q)]/C_F$, so the threshold voltage is

$$V_T=\psi_{th}+\frac{D_{th}}{C_I}+\frac{D_{th}-(u-q)}{C_F},\qquad \Delta V_T=-\frac{u-q}{C_F}$$

relative to the erased reference, with polarization and trapped charge frozen during the read. At our target $u-q=-1.42$ uC/cm2, so $\Delta V_T=+0.53$ V. A written film should have a lower threshold, and this one has a higher threshold than the erased device.

**Q.** I do see written cells that need a delay before they read correctly. How much charge must leave?

**A.** That delay is what this mechanism would produce, although the model contains no release rate. For a shift of $-0.5$ V, $u-q$ must become $+1.33$ uC/cm2, so $1.42+1.33=2.75$ uC/cm2 must leave. That is under 7% of the injected charge; the rest can stay.

The film field at that threshold is $-0.438$ MV/cm, and with the narrow spread used here fewer than 1% of the grains have thresholds low enough to switch back. Those that do reduce the shift slightly, to about $-0.46$ V. A broader spread costs more: with $w=0.2$ MV/cm and the same $u-q$ before back-switching, the shift is only about $-0.3$ V. Asking for another $-0.5$ V puts 0.5 V more across 10 nm and takes the field to about $-0.94$ MV/cm. There $L\approx0.35$, so about a third of the grains have thresholds below this field and switching back begins. It limits itself: at fixed $D_{th}$, each 1% of the grains that flips removes 0.4 uC/cm2 from $u$ and weakens the field by $0.4/2.656\approx0.15$ MV/cm. It stalls after about 2% of the grains, near $-0.6$ MV/cm. Roughly 0.3 V of the extra 0.5 V is then lost, and the frozen-polarization formula fails. These back-switching figures use the laterally averaged field and share its limits, discussed near the end.

**Q.** Would an interlayer of higher permittivity reduce the field, as $P/\epsilon_I$ suggests?

**A.** While the film is partly switched, much less than $P/\epsilon_I$ suggests. Hold $V$, $t_I$ and $q$ fixed. The film keeps $V_F$ near $E_ct_F$, so (2) gives

$$E_I\approx\frac{V-E_ct_F-\psi}{t_I},$$

in which $\epsilon_I$ does not appear explicitly. It still acts through $\psi$, which grows with $D=\epsilon_IE_I$, and through a small rise of $V_F$. At $q=20$ uC/cm2, solving (1) and (2) with a relative permittivity of 7.8 instead of 3.9 lowers $E_I$ from 16.95 to 14.8 MV/cm, whereas $P/\epsilon_I$ would suggest half. The switched polarization $u=q+\epsilon_IE_I-C_FV_F$ also grows: more of the film switches for the same injected charge. At full switching, (5) shows that a larger $\epsilon_I$ reduces the charge needed for a given $E_a$. The benefit is less transported charge, provided the new layer tolerates the same field.

**Q.** You put all the trapped electrons in one plane. What if they sit inside the ferroelectric?

**A.** Put them a distance $d$ from the boundary, and call the film field $E_1$ on the gate side of them and $E_2$ on the other. Gauss's law gives $E_1=E_2+q/\epsilon_F$, so

$$V_F=E_1(t_F-d)+E_2d=E_2t_F+\frac{q(t_F-d)}{\epsilon_F}.$$

At the boundary $\epsilon_IE_I=u+\epsilon_FE_2$. Eliminating $E_2$,

$$\epsilon_IE_I=u-q\left(1-\frac{d}{t_F}\right)+C_FV_F .$$

For $d=1$ nm and frozen $u$ the charge needed rises to $41.41/0.9=46.0$ uC/cm2. That state could not last, however. Between the electrons and the boundary, $E_2=(\epsilon_IE_I-u)/\epsilon_F=(3.45-40)/2.656\approx-14$ MV/cm (since $\epsilon_F$ is 2.656 uC/cm2 per MV/cm), far beyond the coercive field. That slice would lose its polarization. The 46.0 is a measure of geometric leverage, not a predicted charge.

**Q.** Which of your numbers should I trust for a real device?

**A.** Against errors in the silicon model, the needed charge is more robust than the field on the plateau. Against an error in $P_s$ it is the other way round, as shown below. The silicon model omits quantum confinement. An upper estimate of the extra band bending, from a triangular well with silicon's anisotropic masses, lowers $E_I$ at $q=20$ uC/cm2 from 16.95 to 13.5 MV/cm. This matters, because a rough breakdown field for thin SiO2 is 15 MV/cm and the two values lie on either side of it. A self-consistent Schrödinger-Poisson solution with parabolic valleys and a hard wall falls between them, near 14.3 MV/cm, and lowers the $q=0$ value from 19.0 to about 16.3 MV/cm. The charge needed for 10 MV/cm moves only from 41.4 to 40.3 uC/cm2. Heating the silicon to 358 K, with the ferroelectric and the silicon band gap unchanged, gives 17.3 MV/cm and 41.5 uC/cm2.

The layer thicknesses, coercive field and pulse voltage are ordinary for such gate stacks. A fully switching 20 uC/cm2 is toward the generous side for a transistor, and the spread $w$ is narrow for a polycrystalline film. If $P_s$ were 10 uC/cm2 with the same saturated $V_F$ and $E_a$, (5) would give $20+4.87-3.45\approx21$ uC/cm2, about half as much. The field halfway along the plateau, at $q=P_s$, would hardly change: 16.7 instead of 16.95 MV/cm. At a fixed $q=20$ uC/cm2 it would fall to about 12 MV/cm, because the smaller polarization is then almost fully switched. Doubling $w$ would roughly halve $du/dE_F$ at mid-switching and so roughly double the weak relief there. 
The largest doubt about the plateau is the lateral averaging. Take a switched grain much wider than the film is thick, before any charge is trapped. It must obey (3) by itself, with $u=2P_s$ and $q=0$. At so high a field the silicon bends further, to $\psi\approx2.0$ V. This gives $V_I=(40+2.656\times2.0)/6.109\approx7.4$ V, or 74 MV/cm, and $V_F=4-2.0-7.4=-5.4$ V, or $-5.4$ MV/cm. That is far beyond the coercive field, so such a grain cannot stay switched unless electrons gather beneath it. Grains about as wide as the film is thick lie between this limit and the average, and far from the average. For switched stripes 10 nm wide, with evenly spread trapped charge and the silicon surface held at its average potential, the field under the middle of a stripe is about 60 MV/cm at $q=0$ and about 30 MV/cm at $q=20$ uC/cm2. Even stripes 1 nm wide shift $E_F$ by 0.2 to 0.8 MV/cm, more than the spread $w$. Read the partly switched rows of the table as averages for a finely mixed film, not as local fields in a device. Near full switching the polarization is almost uniform, and (5) holds there if the trapped charge is spread evenly too.

**Q.** Can the silicon deliver so much charge within a pulse?

**A.** A rough tunnelling estimate at 10 MV/cm, with a 3.1 eV barrier and a tunnelling mass of half the electron mass, gives $2.5\times10^3$ A/cm2. If every electron were captured, 41.4 uC/cm2 would take about 17 ns at that rate. Most of the charge passes earlier, at 15 to 19 MV/cm, where the current is several times larger; summed along the table the time is about 4 ns. For microsecond pulses this points to capture, not supply, as the slower step, although the estimate depends exponentially on barrier and thickness. If capture were nearly perfect, injection could outrun grain switching, and the slow-drive assumption behind the table would fail. The numerical output below lists the remaining intermediate values.

## Calculated quantities

```
INPUTS (rough typical values)
ferroelectric, interlayer thickness: 10.0, 1.0 nm
relative permittivities F, I, Si: 30.0, 3.9, 11.7
Ps: 20.0 uC/cm2; write voltage: 4.0 V
coercive field, spread parameter: 1.00, 0.10 MV/cm
silicon hole density: 1.0e+17 cm^-3; gap 1.12 eV
C_F, C_I: 2.656, 3.453 uF/cm2
FULL SWITCHING WITHOUT INJECTED CHARGE
2Ps/eps_I: 115.8 MV/cm; Ps/eps_I: 57.9 MV/cm
99% switched: E_F 1.46 MV/cm, E_I 125.9 MV/cm
voltage needed over the two insulators: 14.1 V
WRITE PULSE: q, u (uC/cm2), E_F, E_I (MV/cm), psi (V)
    0.00   4.47  0.793  19.03  1.304
   10.00  13.66  0.934  17.79  1.286
   20.00  23.11  1.031  16.95  1.274
   30.00  32.46  1.146  15.95  1.259
   36.00  37.70  1.280  14.78  1.242
   40.00  39.90  1.599  12.01  1.199
   41.41  39.99  1.834  10.00  1.166
RELIEF PER CHARGE, (MV/cm) per (uC/cm2)
at q = 20 uC/cm2: 0.0845
at the allowed field: 1.5008
bare 1/eps_I: 2.8959
C_s at these two points: 23.6, 20.8 uF/cm2
MAIN RESULT
allowed interlayer field: 10.0 MV/cm
injected charge needed: 41.41 uC/cm2 = 2.58e+14 e/cm2
charge needed / 2Ps: 1.035
threshold shift with all of it trapped: +0.534 V
to leave for a -0.5 V shift: 2.75 uC/cm2
E_F at that threshold: -0.438 MV/cm
charge through interlayer in 1e5 cycles: 8.28 C/cm2
CHECKS
Poisson grid E_I at the two points: 16.946, 10.000 MV/cm
largest grain-model difference in E_I: 0.074 MV/cm
NEGLECTED EFFECTS
E_I at q = 20: 16.95; confined 13.47; 358 K 17.27 MV/cm
extra bending by confinement at allowed field: 0.335 V
charge needed: confined 40.26; 358 K 41.52 uC/cm2
charge needed if 1 nm deep in film: 46.01 uC/cm2
tunnel barrier, mass: 3.1 eV, 0.5 m0
tunnel supply at allowed field: 2.5e+03 A/cm2
time to pass the charge at that rate: 1.7e+01 ns
rough breakdown field: 15 MV/cm; E_I/breakdown at q = 20: 1.13
```
